# Space-charge resistance of a SiC drift layer behind an avalanche zone

## Problem

A silicon carbide diode is held in avalanche breakdown. Electron–hole pairs are created in a thin zone next to the p+ contact. The holes leave through that contact. The electrons cross a fully depleted n-type drift layer and leave through the n+ contact. The drift layer has

- width $W=5\ \mu\text{m}=5\times10^{-4}$ cm,
- area $A=10^{-3}$ cm²,
- relative permittivity 9.7, hence $\varepsilon=8.589\times10^{-13}$ F/cm.

The electrons travel at the saturated speed $v=2\times10^{7}$ cm/s. By how much must the terminal voltage $V$ rise for each additional ampere of current $I$, if the temperature stays constant? The quantity sought is the slope $R_{sc}=dV/dI$, called the space-charge resistance.

The problem is treated as one-dimensional and steady. "Steady" means that the current changes slowly compared with both the transit time of the electrons and the response of the avalanche. Ionization inside the drift layer is neglected.

## First estimate by scaling

An electron needs the time

$$\tau=\frac{W}{v}=\frac{5\times10^{-4}\ \text{cm}}{2\times10^{7}\ \text{cm/s}}=25\ \text{ps}$$

to cross the layer. A current $I$ therefore keeps a charge of magnitude $Q=I\tau$ in transit, which is 25 pC at 1 A. The depleted layer resembles a parallel-plate capacitor with

$$C=\frac{\varepsilon A}{W}=1.718\ \text{pF}.$$

A charge $Q$ on such a capacitor corresponds to a voltage of order $Q/C$, so

$$R_{sc}\sim\frac{Q}{CI}=\frac{\tau}{C}=\frac{W^2}{\varepsilon vA}=\frac{25.0\ \text{ps}}{1.718\ \text{pF}}\approx14.6\ \Omega .$$

The estimate leaves three questions open. The charge is spread through the layer and does not sit on a plate, so a numerical factor is missing. The donors, which also carry charge, have been ignored. And it is not yet clear why the voltage should rise at all: electrons added to a layer at fixed voltage could simply rearrange the field.

## Exact solution for the drift layer

**Field and charge.** Let $x$ run from the entrance of the drift layer, $x=0$, to the n+ contact, $x=W$. Under reverse bias the n+ contact is positive, so the electric field points towards negative $x$. Write its component as $E_x=-E$, with $E>0$. The charge density is $q(N-n)$, where $q$ is the elementary charge, $N$ the density of ionized donors and $n$ that of the electrons. Gauss's law, $dE_x/dx=q(N-n)/\varepsilon$, becomes

$$\frac{dE}{dx}=-\frac{q(N-n)}{\varepsilon}.$$

Donors make the field magnitude fall towards the n+ contact. Electrons cancel part of the donor charge and make it fall less steeply.

**Electron density.** The electrons move towards positive $x$, and the conventional current flows the opposite way, from n+ to p+. This is the reverse direction, in which $I$ is counted as positive. Its magnitude is $I=qnvA$. In steady state, without ionization in the layer, $I$ is the same at every $x$. Since $v$ is constant too, the density is uniform:

$$n=\frac{I}{qvA}.$$

At 1 A this is $3.12\times10^{14}$ cm⁻³.

**Integration.** Inserting $n$ gives

$$\frac{dE}{dx}=-\frac{qN}{\varepsilon}+\frac{I}{\varepsilon vA}.$$

For uniform $N$ the right-hand side is constant. With $E_d=E(0)$ for the field at the entrance,

$$E(x)=E_d-\frac{qN}{\varepsilon}x+\frac{I}{\varepsilon vA}x .$$

The voltage over the layer is the integral of $E$ from 0 to $W$. Each term linear in $x$ contributes $W^2/2$:

$$V_d=E_dW-\frac{qNW^2}{2\varepsilon}+\frac{IW^2}{2\varepsilon vA}.$$

**What the avalanche holds fixed.** To differentiate $V_d$ one must know how $E_d$ depends on current. The avalanche zone decides this. Let $s$ be the fraction of the current carried by electrons at distance $z$ from the p+ contact. An electron creates $\alpha$ pairs per unit length and a hole creates $\beta$. Every new pair adds to the electron current further along, so

$$\frac{ds}{dz}=\alpha s+\beta(1-s)=\beta-(\beta-\alpha)s .$$

If leakage is neglected, no electrons enter from the p+ contact, so $s=0$ at $z=0$. No holes enter from the drift layer, so $s=1$ at the end of the zone, $z=a$. For a uniform field in the zone the solution that starts from zero is

$$s(z)=\frac{\beta}{\beta-\alpha}\left[1-e^{-(\beta-\alpha)z}\right].$$

Setting $s(a)=1$ gives $1-e^{-(\beta-\alpha)a}=1-\alpha/\beta$, and therefore

$$(\beta-\alpha)\,a=\ln\frac{\beta}{\alpha}.$$

The current has dropped out. Because $\alpha$ and $\beta$ depend on the field, this condition selects one field for a given $a$, whatever the current. Current can shift that field through the space charge inside the zone itself, and this charge becomes small as the zone becomes thin. In the limit of a thin zone, $E_d$ and the voltage across the zone are thus independent of $I$.

**Result.** With $E_d$ and $N$ constant, the first two terms of $V_d$ do not contribute to the derivative:

$$\boxed{R_{sc}=\frac{dV}{dI}=\frac{W^2}{2\varepsilon vA}}$$

With the given numbers, $W^2=2.5\times10^{-7}$ cm² and

$$2\varepsilon vA=2(8.589\times10^{-13})(2\times10^{7})(10^{-3})=3.436\times10^{-8},$$

in units of F cm²/s. The quotient has the unit s/F, which is the ohm:

$$R_{sc}=\frac{2.5\times10^{-7}}{3.436\times10^{-8}}\ \Omega=7.28\ \Omega\approx7.3\ \Omega .$$

Multiplied by the area, this is a specific resistance of 7.28 mΩ cm².

## Comparison of the two

The estimate has the right dependence on $W$, $v$, $A$ and $\varepsilon$, and is too large by a factor of 2. The factor comes from where the charge sits. A thin sheet of electrons of charge magnitude $dQ$ at position $x'$, with the entrance field held fixed, raises the field by $dQ/(\varepsilon A)$ everywhere beyond $x'$. This acts over the remaining length $W-x'$ and adds the voltage

$$dV=\frac{W-x'}{\varepsilon A}\,dQ .$$

Summed over all sheets, with $\bar x$ the mean position of the charge,

$$\Delta V=\frac{Q\,(W-\bar x)}{\varepsilon A}.$$

The capacitor estimate corresponds to $\bar x=0$, all charge at the entrance. Charge at the exit would add nothing. A uniform distribution has $\bar x=W/2$, which gives half the estimate:

$$R_{sc}=\frac{\tau}{2C}.$$

The donors are absent from the answer because their charge does not change with current in a layer that remains depleted. They influence the voltage at which the straight line $V(I)$ starts, but not its slope.

The third open question can now be answered with numbers. At 1 A the electrons raise the far-end field, relative to the entrance, by $I W/(\varepsilon vA)=0.0291$ MV/cm. Suppose the voltage over the drift layer were held fixed instead. The mean field could not change, so the entrance field would have to fall by half that amount, 0.0146 MV/cm, and the peak field in the avalanche zone would fall with it. For the diode computed below, whose peak field is 3.03 MV/cm, this is a drop of 0.5 %. With an ionization coefficient of the form $\beta=a_h e^{-b_h/E}$, the relative change of $\beta$ is $b_h/E$ times that of the field. For $b_h=25$ MV/cm the factor is 8.2, and $\beta$ falls by about 4 %. The avalanche could then no longer sustain itself, and the current would decay. A steady larger current needs a larger voltage, here 7.28 V for 1 A.

## A second case: a layer that is not fully depleted

If the drift layer is long enough, the field reaches zero at some depth $W_d$ before the n+ contact. The depletion edge then moves with current, and the derivation must be repeated. Keep the constant speed as a model assumption, although it must fail close to the edge, where the field vanishes. The net charge density is $q(N-n)$, and the field falls linearly from $E_d$ to zero over

$$W_d=\frac{\varepsilon E_d}{q(N-n)} .$$

The voltage is the area of a triangle:

$$V_d=\tfrac12E_dW_d=\frac{\varepsilon E_d^2}{2q(N-n)}.$$

Differentiating at fixed $E_d$, with $dn/dI=1/(qvA)$,

$$\frac{dV_d}{dI}=\frac{\varepsilon E_d^2}{2q(N-n)^2}\cdot\frac{1}{qvA}
=\frac{1}{2\varepsilon vA}\left[\frac{\varepsilon E_d}{q(N-n)}\right]^2=\frac{W_d^2}{2\varepsilon vA}.$$

The formula keeps its form, with the actual depletion width in place of $W$. The slope is no longer constant: electrons reduce the net charge, $W_d$ grows, and the resistance grows with current.

The diode of the next section shows the size of the effect. At low current its field falls from 0.9436 to 0.4775 MV/cm over 5 µm, that is by 0.4661 MV/cm. With the same doping and entrance field, a longer layer would be depleted to $5\ \mu\text{m}\times0.9436/0.4661\approx10\ \mu$m. Its slope would be about $(10.1/5)^2\approx4.1$ times larger, near 30 Ω.

## How thin must the avalanche zone be?

The assumption of a fixed entrance field can be examined by computing a whole diode in which no field is prescribed. The structure is of the Read type: an avalanche layer, a thin heavily doped sheet that lowers the field, then the 5 µm drift layer. The avalanche and drift layers have $N=5\times10^{15}$ cm⁻³. The sheet is one tenth as thick as the avalanche layer. The ionization coefficients have the form $a\,e^{-b/E}$. The parameters are model inputs of roughly the right size for 4H-SiC; their third digit only specifies the calculation and does not express measured accuracy:

- electrons: $a_e=1.76\times10^8$ cm⁻¹, $b_e=33$ MV/cm,
- holes: $a_h=3.41\times10^8$ cm⁻¹, $b_h=25$ MV/cm.

Holes move at $v_h=10^7$ cm/s, also a rough value. The equation for $s$ is solved together with Gauss's law containing both carriers,

$$\frac{dE}{dz}=\frac1\varepsilon\left[-qN+\frac IA\left(\frac{s}{v}-\frac{1-s}{v_h}\right)\right],$$

and the peak field is adjusted until $s=1$ at the n+ contact.

For an avalanche layer of 0.40 µm and a sheet of $1.1\times10^{13}$ donors per cm², the results are:

| Current | 0.01 A | 1.00 A |
|---|---|---|
| Voltage (V) | 483.73 | 491.41 |
| Peak field (MV/cm) | 3.0329 | 3.0331 |
| Drift entrance field (MV/cm) | 0.9436 | 0.9445 |
| Far-end field (MV/cm) | 0.4775 | 0.5073 |

The peak field agrees with the simple avalanche condition. At 3.033 MV/cm the coefficients are $\alpha\approx3.3\times10^3$ cm⁻¹ and $\beta\approx9.0\times10^4$ cm⁻¹, so $\ln(\beta/\alpha)/(\beta-\alpha)\approx0.38\ \mu$m. The actual layer is slightly longer. The donors make the field in it fall below its peak, by about 1 % at its end, which weakens the ionization; the little ionization that occurs in the sheet offsets only part of this.

The slope is

$$\frac{491.41-483.73}{1.00-0.01}\ \Omega=7.76\ \Omega,$$

which is 6.6 % above the formula. The table shows where the excess comes from. The peak field hardly moves: its shift is 0.7 % of the field that 1 A adds at the far end. The entrance field of the drift layer, however, rises by 0.0009 MV/cm, or 900 V/cm. Over 5 µm this gives 0.45 V, with an uncertainty of about 0.05 V from rounding. The excess to be explained is $(7.757-7.277)\times0.99=0.48$ V. The rise of the entrance field therefore accounts for most or all of it. By Gauss's law, the part of this rise that exceeds the shift of the peak field comes from the net electron charge inside the avalanche layer and the sheet. The effective drift region begins a little before the nominal one. How the rise divides between peak field and mobile charge depends on the rough hole speed. With $v_h=5\times10^6$ cm/s the net mobile charge in the zone is positive, the peak field shifts by about 1100 V/cm instead of 200 V/cm, and the excess slope is 4.8 %.

With an avalanche layer of 0.10 µm, and the sheet changed to $1.4\times10^{13}$ cm⁻² to bring down the higher field such a layer needs, the slope is 7.39 Ω. The deviation has shrunk to 1.5 %, as expected if the formula is the limit of a thin zone.

## Conditions on the drift layer

**Linearity.** The slope 7.28 Ω should not be confused with the ratio $V/I$, which is 491 Ω at 1 A in the computed diode. That ratio contains the large breakdown voltage, which is present even at vanishing current.

**Depletion.** The far-end field stays near 0.5 MV/cm, so the layer is depleted throughout. At 1 A the electron density is 6 % of the donor density. The two would be equal at about 16 A, where the field in the layer would be flat. Beyond that current it would rise towards the n+ contact. The formula would still hold in this isothermal model until the field there became high enough for ionization.

**No ionization in the layer.** At the entrance field of 0.9445 MV/cm the hole coefficient, the larger of the two, is about $10^{-3}$ cm⁻¹. Over 5 µm a carrier would create some $5\times10^{-7}$ pairs, which is negligible.

**Saturated speed.** The approach to saturation can be modelled by the interpolation

$$v(E)=\mu E\left[1+\left(\frac{\mu E}{v}\right)^{p}\right]^{-1/p}.$$

For $\mu E\gg v$ the speed lies below $v$ by the fraction $(\mu E/v)^{-p}/p$. With the rough values $\mu=800$ cm²/Vs and $p=1.2$, this is 1.1 % at the entrance and 2.4 % at the far end at low current. Slower electrons are denser and add more field. With the entrance field held fixed, integration gives 7.37 Ω, an increase of 1.3 %. The result lies nearer to the entrance value because charge near the entrance acts over a longer remaining path, as the weight $W-x'$ showed.

The value of $v$ itself matters more. Since $R_{sc}\propto1/v$, a saturated speed 20 % lower gives 9.10 Ω.

## Beside a real device

The parameters are those of a pulsed 4H-SiC avalanche diode of the Read type, with rough material data. The speed of $2\times10^7$ cm/s is a high value for this material; a hot crystal, or transport along the crystal axis, calls for a lower one. A vertical diode on a usual wafer carries its current along that axis, where values near $0.8\times10^7$ cm/s have been reported for avalanche diodes. With that speed the formula gives 18 Ω, the computed diode about 20 Ω, and the field in the drift layer is flat already at 6.4 A. The speed can thus change the result by more than a factor of 2. The area corresponds to a disc 0.36 mm across, which is large for a microwave diode. A smaller area raises the resistance in inverse proportion.

In long pulses and in continuous operation, constant temperature is a poor assumption. At 1 A the computed diode dissipates 491 W. During a 100 ns pulse, if no heat escapes from the 5.44 µm of active layers and the heat capacity is 2.2 J/(cm³ K), the mean temperature rise is

$$\Delta T=\frac{491\times10^{-7}}{10^{-3}\times5.44\times10^{-4}\times2.2}\ \text{K}\approx41\ \text{K}.$$

The breakdown voltage of the whole diode is assumed to rise by $10^{-4}$ of its value per kelvin. The heating then adds $10^{-4}\times491\times41\approx2.0$ V at 1 A. The added voltage is nearly proportional to current, because the voltage itself hardly changes, so it contributes 2.0 Ω to the slope at the end of the pulse.

This is only a rough size, for three reasons. First, a coefficient measured on an ordinary p–n junction would underestimate the effect. In a Read diode a higher peak field lifts the field across the whole drift layer, so the same change in the ionization coefficients raises the voltage by a relative amount about twice as large as in an abrupt one-sided junction of similar breakdown voltage. Second, the heat is released most densely in the avalanche layer, whose temperature sets the breakdown. The mean temperature rise represents it only roughly, even when heat spreads during the pulse. Third, some heat does escape. With a thermal conductivity of 3.7 W/(cm K), heat diffuses over about $\sqrt{(3.7/2.2)\times10^{-7}}\ \text{cm}\approx4\ \mu$m in 100 ns, a distance comparable with the thickness of the active layers. If thick crystal on both sides takes up this heat, the avalanche layer warms by only about half of the 41 K, and the heating term is halved too. If the p+ side is thin and has no heat sink, the relief is much smaller: about 32 K with 1 µm of p+ material above the junction, and about 40 K with none.

A substrate 350 µm thick with resistivity 0.02 Ω cm adds another 0.70 Ω if the current stays within a column of the diode's own area. This is an upper value. The diode radius, 178 µm, is about half the substrate thickness, so on a wider wafer the current spreads and the substrate adds only about 0.24 Ω. Taking the contributions as additive, and keeping both the assumed temperature coefficient and the temperature rise without heat loss, the slope at the end of the pulse would be about $7.8+0.7+2.0\approx10.5\ \Omega$ without spreading in the substrate and about $10.0\ \Omega$ with it, in both cases without contact resistance.

In continuous operation heating dominates. For an isothermal disc of radius $r$ on a thick crystal of conductivity $\kappa=3.7$ W/(cm K), the thermal resistance is $1/(4\kappa r)=3.8$ K/W. At low current the power is close to $VI$ with $V=484$ V, and with the same assumed coefficient the thermal part of the slope is $10^{-4}\times484^2\times3.8\approx89\ \Omega$. A slow measurement on such a diode would mainly record its heating. Continuous operation at 1 A is excluded: the same thermal resistance would imply a temperature rise of almost 1900 K.

Band-to-band tunnelling is a much smaller matter. For a triangular barrier with a gap of about 3.3 eV and an effective mass of about 0.2 electron masses, the tunnelling exponent at the peak field is about 60. The factor $e^{-60}\sim10^{-26}$ indicates that tunnelling does not compete with the avalanche here, although the prefactor has not been evaluated.

The numerical output below lists the values used.

## Calculated quantities

```
drift width W = 5.0 um = 5.0e-04 cm
electron speed v = 2.0e+07 cm/s
area A = 1.0e-03 cm2
permittivity eps = 8.5886e-13 F/cm
R_sc from formula = 7.277 ohm
specific resistance R_sc*A = 7.277 mohm cm2
R_sc from integrated Gauss law = 7.277 ohm
transit time W/v = 25.0 ps
drift capacitance = 1.718 pF
donor density = 5.0e+15 cm-3
electron density at 1 A = 3.12e+14 cm-3
far-end field added at 1 A = 0.0291 MV/cm
voltage added at 1 A = 7.28 V
-- whole diode with ionization, rough 4H-SiC data --
ionization, electrons: a = 1.76e+08 1/cm, b = 3.30e+07 V/cm
ionization, holes: a = 3.41e+08 1/cm, b = 2.50e+07 V/cm
hole speed = 1.0e+07 cm/s
thick case: avalanche layer = 0.40 um, donor sheet = 1.1e+13 cm-2
thin case: avalanche layer = 0.10 um, donor sheet = 1.4e+13 cm-2
thick case, I = 0.01 A: V = 483.73 V
  peak field = 3.0329 MV/cm
  drift entrance field = 0.9436 MV/cm
  far-end field = 0.4775 MV/cm
thick case, I = 1.00 A: V = 491.41 V
  peak field = 3.0331 MV/cm
  drift entrance field = 0.9445 MV/cm
  far-end field = 0.5073 MV/cm
peak field shift / added far field = 0.69 %
slope, thick case = 7.757 ohm (+6.59 %)
slope, thin case = 7.387 ohm (+1.50 %)
-- other neglected effects, rough data --
mobility = 800 cm2/Vs, exponent = 1.2
R_sc with incomplete saturation = 7.374 ohm
R_sc with speed 20 % lower = 9.10 ohm
substrate: 0.02 ohm cm, 350 um
substrate resistance = 0.70 ohm
heat capacity = 2.2 J/(cm3 K)
thermal conductivity = 3.7 W/(cm K)
breakdown temperature coefficient = 1.0e-04 1/K
power at 1 A = 491 W
heating, 100 ns pulse, no heat loss = 41 K
heating share of slope at pulse end = 2.0 ohm
continuous thermal resistance = 3.8 K/W
heating share of slope, continuous, low I = 89 ohm
tunnelling: gap = 3.26 eV, mass = 0.2 m_e
tunnelling exponent at peak field = 59
```
